# Steady Oxide Thickness and Its Relaxation in a Peroxide-Ammonia Clean: a program that tests the result

```python
"""Oxide on silicon in a peroxide-ammonia clean.
Result under test: dx/dt = A exp(-x/L) - E with A > E has the steady
thickness L ln(A/E), and the deviation from it finally decays at rate E/L.
x: oxide thickness (nm); A: growth rate on bare silicon (nm/min);
L: decay length of growth (nm); E: dissolution rate (nm/min); t: time (min).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

A, L, E = 100.0, 0.12, 0.2
clean_time = 10.0
thick_start = 2.0
margin = 0.01


def net_rate(x, a=A, l=L, e=E):
    return a * np.exp(-x / l) - e


def steady_root(a=A, l=L, e=E):
    return brentq(lambda x: net_rate(x, a, l, e), 0.0, 50 * l, xtol=1e-14)


def integrate(x0, times, a=A, l=L, e=E):
    """Numerical solution of the rate equation at the given times."""
    run = solve_ivp(lambda t, x: net_rate(x, a, l, e), (0.0, times[-1]),
                    [x0], method="DOP853", t_eval=times, rtol=1e-11,
                    atol=1e-13, max_step=0.1 * l / e)
    assert run.success
    return run.y[0]


def closed_form(t, x0):
    return L * np.log(A / E + (np.exp(x0 / L) - A / E) * np.exp(-E * t / L))


# Steady thickness: root of the rate equation against the formula.
x_steady = L * np.log(A / E)
assert abs(steady_root() - x_steady) < 1e-10
tau = L / E

# Whole history: numerical integration against the closed form.
times = np.array([0.02, 0.1, 0.6, 1.0, 2.0, 5.0, 10.0])
history = {}
for start in (0.0, thick_start):
    history[start] = closed_form(times, start)
    assert np.max(np.abs(integrate(start, times) - history[start])) < 1e-7


def late_rate(x0, a=A, l=L, e=E):
    """Decay rate of the deviation, measured on the numerical solution."""
    target = steady_root(a, l, e)
    first = (6 + max(0.0, (x0 - target) / l)) * l / e
    pair = np.array([first, first + 2 * l / e])
    deviation = np.abs(integrate(x0, pair, a, l, e) - target)
    return np.log(deviation[0] / deviation[1]) / (pair[1] - pair[0])


# Final rate is E/L from both sides, follows E and L, and ignores A.
rate_bare = late_rate(0.0)
rate_thick = late_rate(thick_start)
rate_tenfold_A = late_rate(0.0, a=10 * A)
for measured, expected in ((rate_bare, E / L), (rate_thick, E / L),
                           (rate_tenfold_A, E / L),
                           (late_rate(0.0, e=2 * E), 2 * E / L),
                           (late_rate(0.0, l=2 * L), E / (2 * L))):
    assert abs(measured / expected - 1) < 2e-3

# Amplitude of the final exponential, from both sides.
for start in (0.0, thick_start):
    t_late = (8 + max(0.0, (start - x_steady) / L)) * tau
    numeric = integrate(start, np.array([t_late]))[0] - x_steady
    tail = L * np.expm1((start - x_steady) / L) * np.exp(-t_late / tau)
    assert abs(numeric / tail - 1) < 1e-3

# Early stages: logarithmic growth from bare, linear thinning from thick.
t_early = times[0]
early_log = L * np.log(1 + A * t_early / L)
assert abs(integrate(0.0, times[:1])[0] - early_log) < L * t_early / tau
linear_thinning = thick_start - E * 1.0
assert abs(integrate(thick_start, np.array([1.0]))[0]
           - linear_thinning) < 1e-4

# Times to come within the margin: quadrature of dx/(dx/dt).
time_below = tau * np.log((1 - E / A) / (-np.expm1(-margin / L)))
time_above = tau * np.log(np.expm1((thick_start - x_steady) / L)
                          / np.expm1(margin / L))
direct_below = quad(lambda x: 1 / net_rate(x), 0, x_steady - margin,
                    epsabs=1e-11, limit=200)[0]
direct_above = quad(lambda x: -1 / net_rate(x), x_steady + margin,
                    thick_start, epsabs=1e-11, limit=200)[0]
assert abs(direct_below / time_below - 1) < 1e-7
assert abs(direct_above / time_above - 1) < 1e-7

# Silicon loss: growth summed over time against thickness plus dissolution.
n_silicon = 8 / const.value("lattice parameter of silicon")**3
oxide_density, oxide_molar_mass = 2.2, 60.08      # g/cm3 (rough), g/mol
n_oxide = oxide_density / oxide_molar_mass * const.N_A * 1e6
silicon_ratio = n_oxide / n_silicon
oxide_made = closed_form(clean_time, 0.0) + E * clean_time
edges = [0.0, 0.001, 0.01, 0.1, 1.0, clean_time]
summed = sum(quad(lambda t: A * np.exp(-closed_form(t, 0.0) / L), lo, hi)[0]
             for lo, hi in zip(edges[:-1], edges[1:]))
assert abs(summed / oxide_made - 1) < 1e-7
silicon_loss = silicon_ratio * oxide_made

# Too little peroxide, A < E: the film vanishes in a finite time.
A_weak = 0.1
strip_time = tau * np.log((np.exp(x_steady / L) - A_weak / E)
                          / (1 - A_weak / E))
direct_strip = quad(lambda x: -1 / net_rate(x, a=A_weak), 0, x_steady)[0]
assert abs(direct_strip / strip_time - 1) < 1e-7


def layered_film(step):
    """Independent columns that gain or lose whole layers of height step.
    The growth rate is taken at the bottom of each new layer. This choice
    sets the shift of the mean thickness, but not the slowest rate.
    Returns mean thickness, spread and slowest relaxation rate."""
    n = np.arange(int(2 * x_steady / step) + 12)
    gain = A / step * np.exp(-n * step / L)
    gain[-1] = 0.0
    loss = np.where(n > 0, E / step, 0.0)
    values, vectors = eigh_tridiagonal(-(gain + loss),
                                       np.sqrt(gain[:-1] * loss[1:]))
    weight = vectors[:, -1]**2
    assert abs(values[-1]) < 1e-6
    mean = np.sum(weight * n) * step
    spread = np.sqrt(np.sum(weight * (n * step - mean)**2))
    return mean, spread, -values[-2]


# Graininess: real layer height, and a fine step that must restore E/L.
layer = n_oxide**(-1 / 3) * 1e9
grain_mean, grain_spread, grain_rate = layered_film(layer)
fine_step = L / 50
fine_mean, fine_spread, fine_rate = layered_film(fine_step)
for step, mean, spread, rate in (
        (layer, grain_mean, grain_spread, grain_rate),
        (fine_step, fine_mean, fine_spread, fine_rate)):
    assert abs(rate / (E / step * -np.expm1(-step / L)) - 1) < 1e-3
    assert abs(mean - x_steady - step / 2) < 0.02 * step
    assert abs(spread / np.sqrt(step * L) - 1) < 0.05
assert abs(fine_rate * tau - 1) < 0.02

# Bath temperature, with assumed activation energies.
T_bath, T_error = 343.0, 5.0
growth_barrier, etch_barrier = 0.3, 0.8           # eV, assumed
k_eV = const.k / const.e
inverse_shift = (1 / T_bath - 1 / (T_bath + T_error)) / k_eV
A_hot = A * np.exp(growth_barrier * inverse_shift)
E_hot = E * np.exp(etch_barrier * inverse_shift)
hot_shift = steady_root(a=A_hot, e=E_hot) - x_steady
half_A_shift = steady_root(a=A / 2) - x_steady

# Peroxide supply: two H2O2 per SiO2, diffusion through a liquid layer.
peroxide, diffusivity, liquid_layer = 1.5e3, 3e-9, 50e-6   # SI, rough
supply = diffusivity * peroxide / liquid_layer
demand = 2 * A * 1e-9 / 60 * n_oxide / const.N_A
assert demand < 0.05 * supply

print(f"growth rate on bare silicon A = {A:.0f} nm/min")
print(f"decay length L = {L:.2f} nm")
print(f"dissolution rate E = {E:.1f} nm/min")
print(f"ratio A/E = {A / E:.0f}, ln(A/E) = {np.log(A / E):.4f}")
print(f"steady thickness = {x_steady:.4f} nm = {10 * x_steady:.3f} angstrom")
print(f"final relaxation rate E/L = {E / L:.4f} per min")
print(f"time constant L/E = {tau:.2f} min = {60 * tau:.0f} s")
print(f"measured final rate, bare start = {rate_bare:.4f} per min")
print(f"measured final rate, thick start = {rate_thick:.4f} per min")
print(f"measured final rate, 10 A = {rate_tenfold_A:.4f} per min")
print(f"thick start = {thick_start:.1f} nm")
for i, t in enumerate(times):
    print(f"t = {t:5.2f} min: from bare {history[0.0][i]:.4f} nm, "
          f"from thick {history[thick_start][i]:.4f} nm")
print(f"logarithmic law at {t_early:.2f} min = {early_log:.4f} nm")
print(f"linear thinning at 1 min = {linear_thinning:.4f} nm")
print(f"margin around steady thickness = {margin:.2f} nm")
print(f"time to margin from bare = {time_below:.3f} min")
print(f"time to margin from thick = {time_above:.3f} min")
print(f"clean time = {clean_time:.0f} min")
print(f"oxide density (rough) = {oxide_density:.1f} g/cm3")
print(f"silicon-atom density ratio oxide/crystal = {silicon_ratio:.3f}")
print(f"oxide made in clean, bare start = {oxide_made:.3f} nm")
print(f"silicon lost in clean, bare start = {silicon_loss:.3f} nm")
print(f"weak growth A = {A_weak:.1f} nm/min: steady film gone "
      f"in {strip_time:.3f} min")
print(f"molecular layer height = {layer:.3f} nm")
print(f"layered film: mean = {grain_mean:.3f} nm, "
      f"spread = {grain_spread:.3f} nm")
print(f"layered mean minus steady thickness, rate at layer bottom = "
      f"{grain_mean - x_steady:.3f} nm")
print(f"layered film: slowest rate = {grain_rate:.4f} per min")
print(f"layered rate over E/L = {grain_rate * tau:.3f}")
print(f"same ratio with layer height L/50 = {fine_rate * tau:.4f}")
print(f"bath temperature = {T_bath:.0f} K, error = {T_error:.0f} K")
print(f"assumed barriers: growth {growth_barrier:.1f} eV, "
      f"dissolution {etch_barrier:.1f} eV")
print(f"steady thickness shift, hot bath = {hot_shift:.4f} nm")
print(f"final rate, hot bath = {E_hot / L:.3f} per min")
print(f"steady thickness shift, A halved = {half_A_shift:.4f} nm")
print(f"peroxide (rough) = {peroxide / 1e3:.1f} mol/L, "
      f"liquid layer (rough) = {liquid_layer * 1e6:.0f} um")
print(f"peroxide diffusivity (rough) = {diffusivity * 1e4:.0e} cm2/s")
print(f"greatest peroxide demand over supply = {100 * demand / supply:.3f} %")
print("every check passed")
```

It prints:

```
growth rate on bare silicon A = 100 nm/min
decay length L = 0.12 nm
dissolution rate E = 0.2 nm/min
ratio A/E = 500, ln(A/E) = 6.2146
steady thickness = 0.7458 nm = 7.458 angstrom
final relaxation rate E/L = 1.6667 per min
time constant L/E = 0.60 min = 36 s
measured final rate, bare start = 1.6676 per min
measured final rate, thick start = 1.6658 per min
measured final rate, 10 A = 1.6676 per min
thick start = 2.0 nm
t =  0.02 min: from bare 0.3425 nm, from thick 1.9960 nm
t =  0.10 min: from bare 0.5222 nm, from thick 1.9800 nm
t =  0.60 min: from bare 0.6909 nm, from thick 1.8800 nm
t =  1.00 min: from bare 0.7207 nm, from thick 1.8000 nm
t =  2.00 min: from bare 0.7414 nm, from thick 1.6001 nm
t =  5.00 min: from bare 0.7457 nm, from thick 1.0136 nm
t = 10.00 min: from bare 0.7458 nm, from thick 0.7460 nm
logarithmic law at 0.02 min = 0.3446 nm
linear thinning at 1 min = 1.8000 nm
margin around steady thickness = 0.01 nm
time to margin from bare = 1.515 min
time to margin from thick = 7.737 min
clean time = 10 min
oxide density (rough) = 2.2 g/cm3
silicon-atom density ratio oxide/crystal = 0.442
oxide made in clean, bare start = 2.746 nm
silicon lost in clean, bare start = 1.212 nm
weak growth A = 0.1 nm/min: steady film gone in 4.144 min
molecular layer height = 0.357 nm
layered film: mean = 0.925 nm, spread = 0.210 nm
layered mean minus steady thickness, rate at layer bottom = 0.179 nm
layered film: slowest rate = 0.5321 per min
layered rate over E/L = 0.319
same ratio with layer height L/50 = 0.9901
bath temperature = 343 K, error = 5 K
assumed barriers: growth 0.3 eV, dissolution 0.8 eV
steady thickness shift, hot bath = -0.0292 nm
final rate, hot bath = 2.459 per min
steady thickness shift, A halved = -0.0832 nm
peroxide (rough) = 1.5 mol/L, liquid layer (rough) = 50 um
peroxide diffusivity (rough) = 3e-05 cm2/s
greatest peroxide demand over supply = 0.136 %
every check passed
```
